# Height of a Cylindrical DRAM Capacitor with a High-Permittivity Dielectric

## Question

A memory cell stores its charge on a vertical metal pillar of radius $a=10$ nm. A dielectric covers the side wall out to radius $b=15$ nm, and a second metal surrounds the dielectric. The relative permittivity is $\varepsilon_r=40$ and the required capacitance is $C=10$ fF.

Unless a part says otherwise, the dielectric is linear, uniform and isotropic, the metals are ideal conductors, and only the side wall counts. The value 40 is an effective permittivity of the finished stack: any loss of capacitance at the interfaces is already contained in it. Take $\varepsilon_0=8.8542\times10^{-12}$ F/m, which is $8.8542\times10^{-3}$ aF/nm. The working voltage across the film is $V=0.5$ V.

## Part (a): capacitance

**Derive the capacitance of a pillar of height $h\gg b$.**

**Answer.** Put charge $Q$ on the pillar and $-Q$ on the outer metal. Far from the ends the arrangement is unchanged by rotation about the axis and by shifts along it, so the field is radial and depends on $r$ alone.

Apply Gauss's law for the displacement $D=\varepsilon_0\varepsilon_rE$ to a coaxial cylinder of radius $r$, with $a<r<b$, and height $h$. No flux leaves through its flat ends, because the field is parallel to them. The curved surface has area $2\pi rh$, so

$$
\varepsilon_0\varepsilon_rE(r)\,2\pi rh=Q,
\qquad
E(r)=\frac{Q}{2\pi\varepsilon_0\varepsilon_rh\,r}.
$$

The field points outward, so the pillar has the higher potential. The voltage is

$$
V=\int_a^bE(r)\,dr
=\frac{Q}{2\pi\varepsilon_0\varepsilon_rh}\int_a^b\frac{dr}{r}
=\frac{Q\ln(b/a)}{2\pi\varepsilon_0\varepsilon_rh}.
$$

Dividing $Q$ by $V$ removes the charge:

$$
C=\frac{Q}{V}=\frac{2\pi\varepsilon_0\varepsilon_rh}{\ln(b/a)}.
$$

## Part (b): height and aspect ratio

**Find the height that gives 10 fF, and the aspect ratio. State which diameter the ratio uses.**

**Answer.** Solving for the height gives

$$
h=\frac{C\ln(b/a)}{2\pi\varepsilon_0\varepsilon_r}.
$$

With $\ln(15/10)=0.4055$, the capacitance per length is

$$
\frac Ch=\frac{2\pi(8.8542\times10^{-3})(40)}{0.4055}\ \text{aF/nm}
=5.488\ \text{aF/nm}.
$$

A numerical solution of Laplace's equation on an axisymmetric grid, which makes no use of the logarithm, also gives 5.488 aF/nm. Since 10 fF is $10^4$ aF,

$$
h=\frac{10^4}{5.488}\ \text{nm}=1822\ \text{nm}=1.82\ \text{µm}.
$$

Relative to the diameter of the inner pillar, the aspect ratio is

$$
\frac{h}{2a}=\frac{1822}{20}=91.1 .
$$

Relative to the outer diameter of the dielectric it is $1822/30=60.7$. The first ratio is the relevant one if the pillar is made by filling a hole of its own diameter in a mould, since that hole must then be etched 91 times deeper than it is wide.

The height is sensitive to the pillar radius. At fixed $b$, $C$ and $\varepsilon_r$, differentiating $\ln h=\ln\ln(b/a)+\text{const}$ gives

$$
\frac{\delta h}{h}=-\frac{1}{\ln(b/a)}\frac{\delta a}{a}.
$$

A pillar 1% too narrow therefore needs about 2.5% more height: the wall area shrinks and the dielectric thickens together.

## Part (c): is a flat-plate estimate good enough?

**Compare the result with a flat capacitor of thickness $t=b-a$, using first the inner area and then the area at the mean radius. Explain the difference. What happens for a thick dielectric?**

**Answer.** A flat capacitor of area $2\pi Rh$ has $C=\varepsilon_0\varepsilon_r2\pi Rh/t$. It replaces $\ln(b/a)$ in the height formula by $t/R$.

For $R=a$, the replacement is $5/10=0.5$ and the height is 2247 nm, 23% above the cylindrical result. For $R=r_m=(a+b)/2=12.5$ nm, it is $5/12.5=0.4$ and the height is 1798 nm, 1.3% below.

To see why the mean radius works, define $s=t/(2r_m)$. Then $b=r_m(1+s)$ and $a=r_m(1-s)$. Using $\ln(1\pm s)=\pm s-s^2/2\pm s^3/3-\dots$, the even powers cancel in the difference:

$$
\ln\frac ba=\ln(1+s)-\ln(1-s)
=2s+\frac{2s^3}{3}+\dots
=\frac{t}{r_m}\left(1+\frac{s^2}{3}+\dots\right).
$$

Here $s=0.2$, so the leading correction is $0.04/3=1.3\%$, as found. The inner area fails at first order in $s$ because it ignores the widening of the field region.

For a thick dielectric the flat picture breaks down. Keep $a=10$ nm and raise $b$ from 15 to 150 nm. The logarithm grows from 0.4055 to 2.708, so the required height grows 6.7 times. The flat estimate with the inner area grows in proportion to $t$, by $140/5=28$ times. The field falls as $1/r$, so each added nanometre of dielectric takes up less voltage, and costs less height, than the one before.

## Part (d): why a high permittivity?

**Repeat the calculation for SiO$_2$, with $\varepsilon_r=3.9$ and the same radii. Also find the effect of losing 10% of the permittivity.**

**Answer.** At fixed $C$, $a$ and $b$, the height is proportional to $1/\varepsilon_r$. For SiO$_2$,

$$
h=1822\times\frac{40}{3.9}\ \text{nm}\approx18\,700\ \text{nm},
$$

with an aspect ratio near 930. Alternatively, one could ask how thin a flat SiO$_2$ film must be to match the capacitance per area of a flat 5 nm film with permittivity 40. Equating $3.9/t_{\rm eq}$ to $40/5$ gives

$$
t_{\rm eq}=5\times\frac{3.9}{40}\ \text{nm}=0.49\ \text{nm}.
$$

This is only a few interatomic distances. High permittivity allows a large capacitance with a film that is still physically thick.

If the permittivity falls by 10%, to 36, the height becomes $1822/0.9=2025$ nm. Field, temperature and grain orientation can all change the permittivity; the 10% is an assumed size for such a change.

## Part (e): the top of the pillar

**Suppose that 5 nm of dielectric and the outer metal also cover the top. A numerical solution of Laplace's equation shows that this adds 0.036 fF. Compare this with a flat disc and find the height saved.**

**Answer.** The flat top alone, treated as a parallel-plate capacitor, gives

$$
C_{\rm disc}=\frac{\varepsilon_0\varepsilon_r\pi a^2}{t}
=\frac{(8.8542\times10^{-3})(40)\pi(10)^2}{5}\ \text{aF}
\approx22\ \text{aF}=0.022\ \text{fF}.
$$

The remaining 0.014 fF comes from the rim, where field lines spread into the corner region that neither the disc nor the side-wall formula includes.

The top contributes 0.36% of the target and saves about 6.5 nm of height: on grids refined toward the sharp rim the added capacitance settles at 35.8 aF, and $35.8/5.488\approx6.5$. Its contribution does not grow with $h$ once the pillar is several film thicknesses tall. It would matter for a short pillar, but not here.

## Part (f): electric field

**Find the mean and peak fields at 0.5 V. At what voltage does the peak reach a rough breakdown field of 4 MV/cm? For fixed $b$ and $V$, which pillar radius minimizes the peak field?**

**Answer.** Eliminating $Q$ between the expressions for $E$ and $V$ in part (a) gives

$$
E(r)=\frac{V}{r\ln(b/a)}.
$$

The field is largest at $r=a$. With 1 V/nm equal to 10 MV/cm,

$$
E(a)=\frac{0.5}{10\times0.4055}\times10\ \text{MV/cm}
=1.23\ \text{MV/cm},
$$

while the mean is $V/t=1.00$ MV/cm. The peak reaches 4 MV/cm, or 0.4 V/nm, at

$$
V=0.4\times10\times0.4055\ \text{V}=1.62\ \text{V}.
$$

This is about three times the working voltage. It applies to the side wall only: at the rim of a covered top, as in part (e), the field is higher, and at a perfectly sharp edge it has no upper bound. A real rim must therefore be rounded and checked separately. Nor is 1.62 V a lifetime prediction, since a film under prolonged stress can fail below its short-time breakdown field.

The peak field is smallest when $f(a)=a\ln(b/a)$ is largest. Because $\ln(b/a)=\ln b-\ln a$,

$$
f'(a)=\ln(b/a)-1,
\qquad
f''(a)=-\frac1a<0,
$$

so the maximum of $f$ lies at $b/a=e_{\rm N}$, where $e_{\rm N}=2.718\ldots$ is the base of natural logarithms. For $b=15$ nm this means $a\approx5.5$ nm. The pillar in the question is wider. Narrowing it would lower the peak field, but the logarithm would rise from 0.4055 to 1 and the height would grow about 2.5 times.

## Part (g): electrodes that are not ideal

**Now suppose that 40 is the bulk permittivity of the dielectric, so that electrode losses must be added. Treat each metal as a free-electron gas of density $n=4\times10^{22}$ cm$^{-3}$, a rough value, and estimate the new height.**

**Answer.** A real metal needs a finite depth to screen the field at its surface. Let $\varphi$ be the potential relative to the metal's interior. In the Thomas–Fermi model, a small $\varphi$ changes the electron density by $g\,e\varphi$, where $g=3n/(2E_F)$ is the density of states per volume at the Fermi energy $E_F$. The charge density is $-e^2g\varphi$, and Poisson's equation becomes

$$
\nabla^2\varphi=\frac{e^2g}{\varepsilon_0}\varphi
=\frac{\varphi}{\lambda^2},
\qquad
\lambda^2=\frac{2\varepsilon_0E_F}{3e^2n}.
$$

The given density yields

$$
E_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m}=4.26\ \text{eV},
\qquad
\lambda=0.063\ \text{nm}.
$$

Since $\lambda\ll a$, each surface is nearly flat on this scale. The field decays as $e^{-x/\lambda}$ with depth $x$, so the voltage lost in a metal is its surface field times $\lambda$. The displacement is continuous at the interface and the electron gas has background permittivity 1, so the surface fields are $Q/(2\pi\varepsilon_0ha)$ and $Q/(2\pi\varepsilon_0hb)$. Adding the three voltages,

$$
V=\frac{Q}{2\pi\varepsilon_0h}
\left[\frac{\ln(b/a)}{\varepsilon_r}+\frac{\lambda}{a}+\frac{\lambda}{b}\right].
$$

At fixed capacitance, the height must therefore be multiplied by

$$
F=1+\frac{\varepsilon_r\lambda(1/a+1/b)}{\ln(b/a)}
=1+\frac{40\times0.063\times0.1667}{0.4055}\approx2.0 .
$$

With unrounded $\lambda$ the factor is 2.03. A numerical solution of the radial Poisson equation with screening in both metals also gives 2.03. The height becomes about 3700 nm, and the aspect ratio about 185.

The correction is large because the field in the metal is not reduced by a factor of 40. In the bracket, the electrode terms do not contain $\varepsilon_r$. As $\varepsilon_r\to\infty$ the required height tends to $3700-1822\approx1880$ nm, not to zero.

This is a crude estimate. The length $\lambda$ is shorter than an atomic spacing, and the model ignores the spill-out of electrons from the metal surface. What it shows is that "permittivity 40" must be defined. If 40 was deduced from the measured capacitance of a comparable finished stack, the loss is already included and must not be counted again.

## Part (h): does the cell keep its charge?

**At most 10% of the charge may be lost in 64 ms. Find the allowed current. Then set up the current of electrons that tunnel through, or are thermally emitted over, the barrier. Numerical evaluation at 358 K gives $8.1\times10^{-4}$, $5.4\times10^{-5}$ and $4.6\times10^{-6}$ A/cm$^2$ for barriers of 1.3, 1.5 and 1.7 eV. Judge the design.**

**Answer.** The largest allowed mean current over $\tau=64$ ms is

$$
I_{\max}=\frac{0.1\,CV}{\tau}
=\frac{0.1(10^{-14})(0.5)}{0.064}\ \text{A}=7.8\ \text{fA}.
$$

The pillar's side area is $2\pi ah=1.14\times10^{-9}$ cm$^2$, so the allowed density is $6.8\times10^{-6}$ A/cm$^2$. The currents below are evaluated at the full 0.5 V. Since leakage falls as the cell discharges, comparing them with this limit somewhat overstates the loss.

Take the pillar as the negative electrode, so that electrons leave from the side with the stronger field. Let $E$ now denote the energy of motion normal to the surface, measured from the pillar's Fermi level. Per unit area, the number of occupied transverse states, with spin, is

$$
N(E)=2\int\frac{d^2k}{(2\pi)^2}
\frac{1}{1+e^{(E+\hbar^2k^2/2m)/k_BT}} .
$$

Put $d^2k=2\pi k\,dk$ and $u=\hbar^2k^2/2m$, so that $k\,dk=m\,du/\hbar^2$:

$$
N(E)=\frac{m}{\pi\hbar^2}\int_0^\infty
\frac{du}{1+e^{(E+u)/k_BT}}
=\frac{mk_BT}{\pi\hbar^2}\ln\!\left(1+e^{-E/k_BT}\right).
$$

Along the normal, the velocity times the density of states is $v\,dk_z/2\pi=dE/(2\pi\hbar)$. The other metal's Fermi level lies lower by $eV$, so the net current density is

$$
J=\frac{e}{2\pi\hbar}\int \mathcal T(E)\,[N(E)-N(E+eV)]\,dE .
$$

This formula takes the transmission to depend on $E$ alone, a simplification examined below.

The WKB transmission is

$$
\mathcal T(E)=\exp\left[-\frac2\hbar\int\sqrt{2m^*(U-E)}\,dx\right],
$$

integrated where $U>E$, and equal to 1 if there is no such region. With $x=r-a$ and barrier height $\Phi$,

$$
U=\Phi-eV\frac{\ln(1+x/a)}{\ln(b/a)}
-\frac{e^2}{16\pi\varepsilon_0\varepsilon_\infty}
\left(\frac1x+\frac1{t-x}\right).
$$

The last term is the attraction of the electron to its nearest image in each metal. The further images are left out; they would raise the barrier slightly and so reduce the current somewhat. The quoted currents use the rough values $m^*=0.3\,m$ and optical permittivity $\varepsilon_\infty=4.8$. Multiplying by the side area gives:

- 1.3 eV: about 920 fA, or 120 times the allowance;
- 1.5 eV: 62 fA, or 7.9 times the allowance;
- 1.7 eV: 5.2 fA, or 0.67 of the allowance.

For the central value the design fails in this model, although its capacitance is correct. The apparent pass at 1.7 eV is not secure. For the 1.5 eV barrier at the Fermi level, WKB gives $\mathcal T=4.1\times10^{-13}$, while a transfer-matrix solution of the Schrödinger equation gives $1.5\times10^{-12}$, 3.7 times more. This solution needs a cutoff of the image term, which diverges at the metal surfaces; here $U$ is not allowed below the bottom of the metal's band, $-E_F$. The factor depends on that choice: it is 2.3 with the cutoff at the Fermi level and 4.8 with the cutoff 20 eV below it. Taken alone, a similar factor at 1.7 eV would put that current above the allowance too.

A second error acts the other way. An electron that keeps its transverse momentum has transverse energy $um/m^*$ in the film instead of $u$, so $U-E$ should be $U-E+u(m/m^*-1)$. Near the Fermi level $\mathcal T$ grows roughly as $e^{cE}$ with some constant $c$. At fixed total energy $E+u$, the integral over $u$ of $e^{-cu}$ then becomes that of $e^{-cum/m^*}$, which is smaller by the factor $m^*/m=0.3$. The two corrections roughly cancel: the 1.5 eV case still fails, and the 1.7 eV case is too close to call.

Tunnelling, not thermal emission, carries the current at 1.5 eV. Between 300 and 358 K the computed current rises by a factor of only 1.09, whereas emission over even a 1 eV barrier would rise about 500 times through its Boltzmann factor.

A modest thickening would help. From $\ln(1/\mathcal T)=28.5$ over 5 nm, the current falls by roughly $e^{-5.7}$ per added nanometre. Removing the factor 7.9 then takes about $\ln7.9/5.7\approx0.36$ nm. At fixed $a$, the height grows by a factor $\ln(1.536)/\ln(1.5)\approx1.06$, or about 6%. This average rate errs on the safe side: the WKB current at 5.36 nm, with the larger area of the taller pillar, is 0.84 of the allowance, so about 0.33 nm would do in this model. A margin for the errors of the current estimate would need more.

## Part (i): comparison with real cells

**How far does the example represent a real DRAM capacitor?**

**Answer.** A capacitance of order 10 fF, a zirconia-based film about 5 nm thick and titanium nitride electrodes are roughly typical of modern DRAM. A permittivity of 40 is on the high side for a complete stack, especially one containing an aluminium oxide layer to reduce leakage. Such a layer breaks the assumption of a uniform dielectric: it lowers the effective permittivity, and a 10% loss raises 1822 nm to 2025 nm. It also changes the barrier, so the currents in part (h) do not describe a laminated film. Nor do they include conduction through defects, which can add to the leakage. The 1.82 µm is thus the height set by capacitance for an effective permittivity of 40; leakage must be settled separately for the actual film. The numerical output lists the main values used here.

## Table of computed values

```
Inner radius a: 10 nm; outer radius b: 15 nm
Relative permittivity: 40; target: 10 fF
Vacuum permittivity: 8.8542e-12 F/m
ln(b/a): 0.4055
Capacitance per length, formula: 5.488 aF/nm
Capacitance per length, Laplace grid: 5.488 aF/nm
Pillar height h: 1822 nm = 1.82 micrometres
Aspect ratio h/(2a): 91.1
Aspect ratio h/(2b): 60.7
Flat plate, inner area: height 2247 nm
Flat plate, mean-radius area: height 1798 nm
SiO2 (permittivity 3.9): height 18688 nm
SiO2-equivalent flat thickness: 0.49 nm
Covered top adds: 0.036 fF (0.36 %)
Height saved by the top: 6.6 nm
Height if permittivity is 10 % lower: 2025 nm
Working voltage (rough): 0.5 V
Mean field: 1.00 MV/cm; peak field at a: 1.23 MV/cm
Breakdown field (rough input): 4.0 MV/cm
Voltage at which the peak field reaches it: 1.62 V
Electrode electron density (rough): 4e+22 cm^-3
Electrode Fermi energy: 4.26 eV
Thomas-Fermi length: 0.063 nm
Screening height factor, series formula: 2.03
Screening height factor, Poisson grid: 2.03
Height with bulk permittivity and screening: 3700 nm
Tunnelling mass: 0.3 m_e; optical permittivity: 4.8 (rough)
Transmission at Fermi level, barrier 1.5 eV, WKB: 4.1e-13
Same, transfer matrix: 1.5e-12
Pillar side area: 1.14e-09 cm2
Allowed current (10 % loss in 64 ms): 7.8 fA
Allowed current density: 6.8e-06 A/cm2
Barrier 1.3 eV, 358 K: 8.1e-04 A/cm2, 9.2e+02 fA, 1.2e+02 of allowed
Barrier 1.5 eV, 358 K: 5.4e-05 A/cm2, 62 fA, 7.9 of allowed
Barrier 1.7 eV, 358 K: 4.6e-06 A/cm2, 5.2 fA, 0.67 of allowed
Leakage ratio 358 K to 300 K, barrier 1.5 eV: 1.09
```
